\section*{Crossing of the Top Valence Bands in Quasi-Cubic AlGaN}

\section*{The problem}

The top of the valence band of wurtzite AlGaN is built from three p-like orbitals $X,Y,Z$, each with two spin states. Let $z$ be the $c$ axis of the crystal. At wave vector $\mathbf k=0$ take
\begin{equation}
H=\Delta L_z^2+\delta\,\mathbf L\cdot\boldsymbol\sigma ,\qquad \delta=\frac{\Delta_{\rm so}}{3}>0 .
\label{H}
\end{equation}
Here $\Delta$ is the crystal-field splitting, $\Delta_{\rm so}$ the spin-orbit splitting, $\mathbf L$ the orbital angular momentum ($L=1$) in units of $\hbar$, and $\boldsymbol\sigma$ the Pauli matrices. Energies are electron energies, so holes collect in the highest state. Without spin-orbit coupling, $X$ and $Y$ lie at $\Delta$ and $Z$ at zero.

Using one constant $\delta$ for the spin-orbit coupling along and across $c$ is the quasi-cubic assumption. The $z$ weight $w$ of a state is the probability of finding it in the orbital $Z$, summed over spin.

For numbers, take relaxed bulk AlGaN with Al fraction $x$, $\Delta_{\rm so}=18$ meV, and $\Delta$ varying linearly from 20 meV in GaN to $-200$ meV in AlN:
\begin{equation}
\Delta(x)=(20-220x)\ \text{meV},\qquad \delta=6\ \text{meV}.
\label{dx}
\end{equation}
These are rough typical values.

\section*{(a) The energy levels}

\textbf{Question.} Use the conservation of $J_z=L_z+\sigma_z/2$ to find the levels of $H$.

\textbf{Solution.} Let $|m,s\rangle$ have $L_z=m$ and spin $s=\uparrow,\downarrow$. The states $m=\pm1$ are $\mp(X\pm iY)/\sqrt2$, and $m=0$ is $Z$. With $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,
\begin{align}
L_+\sigma_-+L_-\sigma_+
&=\tfrac12\left[(L_x+iL_y)(\sigma_x-i\sigma_y)+(L_x-iL_y)(\sigma_x+i\sigma_y)\right]\nonumber\\
&=L_x\sigma_x+L_y\sigma_y ,
\end{align}
because the cross terms cancel. Hence $\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+$. The last two terms exchange orbital and spin angular momentum and conserve $J_z$.

The states $|1,\uparrow\rangle$ and $|-1,\downarrow\rangle$ have $J_z=\pm3/2$ and no partner to mix with. For both, $L_z^2=1$ and $L_z\sigma_z=1$. They form the doublet called $\Gamma_9$:
\begin{equation}
E_9=\Delta+\delta .
\end{equation}

For $J_z=+1/2$ the basis is $|1,\downarrow\rangle,|0,\uparrow\rangle$. The first state has $L_z^2=1$ and $L_z\sigma_z=-1$; the second has zero for both. Since $L_+|0\rangle=\sqrt2\,|1\rangle$ and $\sigma_-|\uparrow\rangle=|\downarrow\rangle$, the coupling is $\sqrt2\,\delta$:
\begin{equation}
h=\begin{pmatrix}\Delta-\delta&\sqrt2\,\delta\\ \sqrt2\,\delta&0\end{pmatrix}.
\label{block}
\end{equation}
The basis $|-1,\uparrow\rangle,|0,\downarrow\rangle$ for $J_z=-1/2$ gives the same matrix. Each eigenvalue is therefore a doublet, called $\Gamma_7$. The characteristic polynomial is
\begin{equation}
p(\lambda)=(\lambda-\Delta+\delta)\lambda-2\delta^2
=\lambda^2-(\Delta-\delta)\lambda-2\delta^2 ,
\label{p}
\end{equation}
and its roots are
\begin{equation}
E_{7\pm}=\frac{\Delta-\delta\pm R}{2},\qquad R=\sqrt{(\Delta-\delta)^2+8\delta^2}.
\label{E7}
\end{equation}

\section*{(b) The order of the levels}

\textbf{Question.} For which values of $\Delta$ does $\Gamma_9$ meet a $\Gamma_7$ level, and which doublet is highest on each side?

\textbf{Solution.} Put $E_9$ into $p(\lambda)=(\lambda-E_{7+})(\lambda-E_{7-})$. From \eqref{p},
\begin{align}
(E_9-E_{7+})(E_9-E_{7-})
&=(\Delta+\delta-\Delta+\delta)(\Delta+\delta)-2\delta^2\nonumber\\
&=2\delta(\Delta+\delta)-2\delta^2=2\delta\Delta .
\label{product}
\end{align}

The sign of the second factor on the left is fixed. Since $p(\Delta-\delta)=-2\delta^2<0$ and $p$ is an upward parabola, $\Delta-\delta$ lies between its roots. Thus $E_{7-}<\Delta-\delta<\Delta+\delta=E_9$, and
\begin{equation}
E_9-E_{7+}=\frac{2\delta\Delta}{E_9-E_{7-}}
\end{equation}
has the sign of $\Delta$. The two highest doublets cross at $\Delta=0$ and nowhere else. $\Gamma_9$ is highest for $\Delta>0$, and $\Gamma_{7+}$ for $\Delta<0$. They can cross without repelling because their $J_z$ values differ and $H$ conserves $J_z$.

At the crossing $R=3\delta$, so $E_9=E_{7+}=\delta$ and $E_{7-}=-2\delta$. The denominator is then $3\delta$, and close to the crossing the gap is $|E_9-E_{7+}|\simeq\tfrac23|\Delta|$.

In the example $\Delta(x)=0$ at $x=20/220=0.091$. As a test of the algebra, the full $6\times6$ matrix was diagonalized and the change of the top state was located by bisection between $\Delta=25$ and $-40$ meV. It was found at zero to within $10^{-9}$ meV, the resolution of the search.

\section*{(c) The orbital character of the highest state}

\textbf{Question.} Find the $z$ weight of the highest doublet on both sides of the crossing. What can be said at the crossing itself?

\textbf{Solution.} The $\Gamma_9$ states contain no $Z$ orbital, so $w=0$ for every $\Delta>0$.

For $\Delta<0$ the highest state is $\Gamma_{7+}$. Write its eigenvector as $(a,b)$ in the basis of \eqref{block}, with $b$ the $Z$ amplitude, and let $\lambda=E_{7+}$. The second row gives $\sqrt2\,\delta a=\lambda b$, so
\begin{equation}
w=\frac{b^2}{a^2+b^2}=\frac{2\delta^2}{\lambda^2+2\delta^2}.
\end{equation}
To simplify, set $u=\delta-\Delta$. Then $\lambda=(R-u)/2$, and $p(\lambda)=0$ reads $2\delta^2=\lambda(\lambda+u)$. The denominator becomes $\lambda(2\lambda+u)=\lambda R$, and
\begin{equation}
w=\frac{\lambda+u}{R}=\frac12\left[1+\frac{\delta-\Delta}{\sqrt{(\delta-\Delta)^2+8\delta^2}}\right].
\label{w}
\end{equation}
Any superposition of the two $\Gamma_{7+}$ partners has the same $w$, because their $Z$ parts have equal size and opposite spin. As $\Delta$ rises to zero from below,
\begin{equation}
w\to\frac12\left(1+\frac{\delta}{3\delta}\right)=\frac23 .
\end{equation}
So when $\Delta$ falls through zero, the $z$ weight of the highest doublet jumps from 0 to $2/3$. The value of $\delta$ drops out.

Symmetry explains the number. At $\Delta=0$, with $\mathbf S=\boldsymbol\sigma/2$,
\begin{equation}
H=2\delta\,\mathbf L\cdot\mathbf S=\delta\left[J(J+1)-2-\tfrac34\right].
\end{equation}
This gives $\delta$ for the four states with $J=3/2$ and $-2\delta$ for the two with $J=1/2$, or 6 and $-12$ meV in the example. The weight $2/3$ belongs to $J=3/2$, $J_z=\pm1/2$.

At $\Delta=0$ itself the $z$ weight of ``the highest state'' is undefined. A state of the quartet with total probability $q$ in $J_z=\pm1/2$ has $w=2q/3$, since the $Z$ parts of those two components have orthogonal spins and the other two components have none. Every value from 0 to $2/3$ is possible. The jump is a statement about the two one-sided limits.

The energy of the top edge is continuous, but its slope is not. By the Hellmann--Feynman theorem,
\begin{equation}
\frac{dE}{d\Delta}=\langle L_z^2\rangle=1-w ,
\end{equation}
which changes from 1 for $\Delta>0$ to $1/3$ just below zero.

\section*{(d) Away from the crossing}

\textbf{Question.} How does $w$ continue for $\Delta<0$, and at what Al fraction does it reach 0.9?

\textbf{Solution.} Differentiating \eqref{w} with respect to $u$ gives $dw/du=4\delta^2/R^3>0$, so $w$ rises steadily as $\Delta$ becomes more negative. For $u\gg\delta$, expanding $u/R\simeq1-4\delta^2/u^2$ gives
\begin{equation}
1-w\simeq\frac{2\delta^2}{u^2},
\end{equation}
and the state becomes a pure $Z$ orbital. The same happens if $\delta\to0$ at fixed $\Delta<0$. The value $2/3$ thus requires $|\Delta|\ll\delta$: spin-orbit coupling must dominate the crystal field.

For $w=0.9$, equation \eqref{w} requires $u/R=0.8$. Then $u^2=0.64(u^2+8\delta^2)$, so
\begin{equation}
u=\delta\sqrt{\frac{0.64\times8}{0.36}}=3.771\,\delta=22.63\ \text{meV}.
\end{equation}
Hence $\Delta=6-22.63=-16.63$ meV and $x=(20+16.63)/220=0.17$. The jump at $x=0.091$ is followed by a steep but continuous rise.

As a full example take $x=0.10$. Then $\Delta=-2$ meV, $u=8$ meV and $R=\sqrt{64+288}=18.76$ meV, so
\begin{align}
E_9&=-2+6=4.00\ \text{meV},\\
E_{7+}&=\tfrac12(-8+18.76)=5.38\ \text{meV},\\
w&=\tfrac12(1+8/18.76)=0.713 .
\end{align}
Other compositions follow in the same way. The last column is explained in part (f).

\begin{center}
\begin{tabular}{cccccc}
$x$ & $\Delta$ & $E_9$ & $E_{7+}$ & top $w$ & mean $w$\\
 & (meV) & (meV) & (meV) & & (300 K)\\ \hline
0.00 & 20 & 26.0 & 18.0 & 0 & 0.22\\
0.05 & 9 & 15.0 & 10.1 & 0 & 0.28\\
0.10 & $-2$ & 4.0 & 5.4 & 0.713 & 0.35\\
0.20 & $-24$ & $-18.0$ & 2.2 & 0.935 & 0.50\\
0.50 & $-90$ & $-84.0$ & 0.7 & 0.992 & 0.85\\
1.00 & $-200$ & $-194.0$ & 0.3 & 0.998 & 0.96
\end{tabular}
\end{center}

\section*{(e) Polarization and hole mass}

\textbf{Question.} What does the jump do to the polarization of band-edge light and to the hole mass along $c$? Assume an s-like conduction band with equal momentum matrix elements to $X$, $Y$ and $Z$. Take inverse hole masses of $7/m_0$ along an orbital's own axis and $0.5/m_0$ across it.

\textbf{Solution.} An s-like state couples to $X$ through light polarized along $x$, and likewise for $y$ and $z$. Summed over the doublet, the intensities are proportional to the orbital weights: $I_z\propto w$ and $I_x=I_y\propto(1-w)/2$. The degree of polarization is
\begin{equation}
P=\frac{I_x-I_z}{I_x+I_z}=\frac{(1-w)/2-w}{(1-w)/2+w}=\frac{1-3w}{1+w}.
\end{equation}
It changes from $1$ at $w=0$ to $-0.6$ at $w=2/3$. Light polarized along $c$ cannot travel along $c$, so the change matters for extraction through a $c$-plane surface. The jump belongs to light from the band edge alone. At room temperature both upper doublets hold holes near the crossing, and the polarization of the emitted light changes gradually with composition.

For a small wave vector $k_z$ along $c$, the kinetic term is diagonal in the orbitals. Its expectation value in the top state is
\begin{equation}
-\frac{\hbar^2k_z^2}{2m_0}\left[0.5(1-w)+7w\right],
\qquad\text{so}\qquad
\frac{m_c}{m_0}=\frac{1}{0.5+6.5\,w}.
\end{equation}
Mixing with $E_{7-}$ enters the energy only at order $k_z^4$, and $\Gamma_9$ does not mix because $J_z$ is still conserved. The edge mass falls from $2.0\,m_0$ to $1/4.83=0.21\,m_0$ at the crossing.

Just below the crossing this light mass describes the top band over a small energy range only. The light band falls faster with $k_z$ than $\Gamma_9$ and soon drops beneath it. At $x=0.10$ the two edges are just 1.4 meV apart.

\section*{(f) Warm holes}

\textbf{Question.} Does the mean $z$ weight of a dilute hole gas at 300 K also jump?

\textbf{Solution.} For nondegenerate holes the mean over all bands and wave vectors is
\begin{equation}
\langle w\rangle=\frac{\int d^3k\ \mathrm{Tr}\left[P_Z\,e^{H(\mathbf k)/k_BT}\right]}{\int d^3k\ \mathrm{Tr}\left[e^{H(\mathbf k)/k_BT}\right]},
\end{equation}
where $P_Z$ projects on $Z$. The exponent is positive because holes favour high electron energy. The exponential of a finite matrix varies smoothly with $\Delta$ even where levels cross, so $\langle w\rangle$ has no jump. The crossing exchanges the order of two levels that are almost equally occupied.

Its value at $\Delta=0$ follows from symmetry. With the masses of part (e), take the orbital part of the kinetic term as $-(\hbar^2/2m_0)(0.5\,k^2\delta_{ij}+6.5\,k_ik_j)$, where $\delta_{ij}$ is the Kronecker symbol. Then $H(\mathbf k)$ is unchanged when $\mathbf k$, orbitals and spins are rotated together. After integration over $\mathbf k$ the three orbitals are equivalent, and $\langle w\rangle=1/3$.

The table shows a slow change, from 0.22 in GaN through 0.35 at $x=0.10$ to 0.96 in AlN. The scale is set by $k_BT=25.9$ meV, which exceeds $\Delta_{\rm so}$. The average extends the small-$k$ dispersion to all occupied states, so its values are estimates. They also rest on the spherical kinetic term. With anisotropic mass parameters of the kind calculated for GaN and AlN, the values for $x\le0.2$ are about 0.05 lower, and the value at $\Delta=0$ is about 0.28 instead of $1/3$. The change with composition stays smooth. A sharp switch belongs to the band edge. To show in the hole population it needs $k_BT$ well below the gap between the two highest doublets, which is about $\tfrac23|\Delta|$ near the crossing.

\section*{(g) Unequal spin-orbit couplings}

\textbf{Question.} Replace $\delta$ by $\Delta_2>0$ along $c$ and $\Delta_3>0$ across it. Which of the results survive?

\textbf{Solution.} Now $E_9=\Delta+\Delta_2$. The block has diagonal elements $\Delta-\Delta_2$ and 0, and coupling $\sqrt2\,\Delta_3$. Its characteristic polynomial at $E_9$ is
\begin{equation}
p(E_9)=2\Delta_2(\Delta+\Delta_2)-2\Delta_3^2 ,
\end{equation}
which vanishes at
\begin{equation}
\Delta_\times=\frac{\Delta_3^2}{\Delta_2}-\Delta_2 .
\end{equation}
There $\lambda=\Delta_\times+\Delta_2=\Delta_3^2/\Delta_2$. This is the upper root, since it is positive and the product of the roots, $-2\Delta_3^2$, is negative. The second row, $\sqrt2\,\Delta_3a=\lambda b$, gives $a/b=\Delta_3/(\sqrt2\,\Delta_2)$, and
\begin{equation}
w_\times=\frac{1}{1+\Delta_3^2/(2\Delta_2^2)}=\frac{2\Delta_2^2}{2\Delta_2^2+\Delta_3^2}.
\end{equation}
There is still one crossing and one jump. For positive couplings, its position at $\Delta=0$ and its height of $2/3$ both require $\Delta_2=\Delta_3$. With $\Delta_2=6$ and $\Delta_3=5$ meV, $\Delta_\times=25/6-6=-1.83$ meV and $w_\times=72/97=0.74$.

\section*{(h) Strain, confinement and disorder}

\textbf{Question.} How far do coherent strain, a 10 nm quantum well and alloy disorder move or blur the crossing at $x=0.091$? Change one effect at a time.

\textbf{Solution.} \emph{Strain.} A layer matched in the plane to a substrate has in-plane strain $\varepsilon$. Zero stress along $c$ requires $2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0$. For equal strain along $x$ and $y$, as here, the quasi-cubic model shifts each orbital by $-D_3$ times the strain along its own axis, apart from a common shift. The crystal field, which is the energy of $X,Y$ relative to $Z$, therefore changes by
\begin{equation}
-D_3(\varepsilon-\varepsilon_{zz})=-D_3\left(1+\frac{2C_{13}}{C_{33}}\right)\varepsilon .
\end{equation}
Take $D_3=6$ eV, $C_{13}/C_{33}=0.26$, and a lattice constant varying linearly from 0.319 nm (GaN) to 0.311 nm (AlN). The crossing is where $\Delta(x)$ plus this shift vanishes.

On GaN the layer is in tension. The crossing moves to $x=0.045$, where $\varepsilon=0.112\%$ and the shift is $-6000\times1.52\times0.00112=-10.2$ meV. On AlN the layer is compressed, and the crossing moves to $x=0.56$, where $\varepsilon=-1.13\%$ and the shift is $+103$ meV.

\emph{Confinement.} In an infinite well of width $W$ along $c$, the lowest state has $k_z^2=(\pi/W)^2$. This lowers $Z$ more than $X$ and $Y$, and raises the effective $\Delta$ by $6.5\,\hbar^2\pi^2/(2m_0W^2)=24.4$ meV for $W=10$ nm. The crossing moves to $x=(20+24.4)/220=0.20$. This holds for a well without an electric field and with very high barriers. Barriers of finite height let the light $Z$ hole leak out of the well, which makes the shift smaller. Wells grown along $c$ usually have a built-in polarization field, which presses the holes against one interface. The tighter confinement lowers the light $Z$ level more than the $X,Y$ levels, and the shift can then be several times larger: about 120 meV at 0.5 MV/cm for very high barriers. The $X,Y$ and $Z$ parts of the $\Gamma_7$ state then have different envelopes, and its $z$ weight at the crossing is about 0.8 rather than $2/3$.

\emph{Disorder.} The wurtzite cell has volume $\sqrt3\,a^2c/2$ and two cation sites. With $a=0.319$ nm and $c=0.519$ nm, a sphere of radius 3 nm holds about $N=4900$ cation sites. Random occupation gives $x$ a standard deviation of $\sqrt{x(1-x)/N}=0.004$, or 0.9 meV in $\Delta$. This is the spread of the crystal field averaged evenly over the sphere. It does not describe a hole localized that tightly: confinement then mixes the orbitals, and the band-edge weights 0 and $2/3$ no longer apply.

\emph{Comparison with real layers.} The signs of $\Delta$ in GaN and AlN and their rough sizes are realistic, but the small GaN value is uncertain, and in real alloys $\Delta$ need not vary linearly with $x$; any bowing moves all the crossing compositions given here. Taking it as 10 or 40 meV, with AlN held at $-200$ meV, puts the relaxed crossing at $x=0.05$ or $0.17$. The inverse mass of $7/m_0$ suits GaN; applied to AlN it gives $0.14\,m_0$, which is too light, a rough typical value being $0.25\,m_0$. A layer grown coherently on GaN or AlN is not relaxed, and the strained crossings found above then replace $x=0.091$. They depend on $D_3$: with 8 eV in place of 6 eV, the crossing on AlN lies at $x=0.62$. Strain on AlN moves the crossing from $x=0.09$ to $0.56$. A strong built-in field in a well can cause a shift of comparable size. A composition chosen to place the band-edge polarization switch therefore holds only for a stated substrate and degree of relaxation and, in a well, for a stated width, barrier height and built-in field.

\section*{Computed results}
\begin{verbatim}
Crystal field, GaN and AlN: 20, -200 meV
Spin-orbit splitting: 18 meV; delta: 6 meV
Crossing found at crystal field: 1.1e-10 meV (magnitude)
Top z weight just above zero field: 0.0000
Top z weight just below zero field: 0.6667
Quartet z weight range: 0.0000 to 0.6667
Levels at zero field: 6.00 (x4), -12.00 (x2) meV
Crossing Al fraction, relaxed: 0.0909
z weight 0.9 at field -16.63 meV, Al 0.1665
Table: Al fraction | field, E9, E7+, E7- (meV) | top z | 300 K mean z
0.00 | 20.0, 26.00, 18.00, -4.00 | 0.0000 | 0.219
0.05 | 9.0, 15.00, 10.12, -7.12 | 0.0000 | 0.278
0.10 | -2.0, 4.00, 5.38, -13.38 | 0.7132 | 0.346
0.20 | -24.0, -18.00, 2.23, -32.23 | 0.9352 | 0.501
0.50 | -90.0, -84.00, 0.74, -96.74 | 0.9924 | 0.849
1.00 | -200.0, -194.00, 0.35, -206.35 | 0.9983 | 0.963
Inverse masses across, along: 0.5, 7.0 (1/m0)
c-axis edge mass just above zero field: 2.000 m0
c-axis edge mass just below zero field: 0.207 m0
c-axis edge mass in AlN: 0.143 m0
Polarization degree above, below: 1.000, -0.600
Thermal energy at 300 K: 25.85 meV
300 K mean z weight at zero field: 0.3333
Lattice constants a, GaN and AlN: 0.319, 0.311 nm
Lattice constant c, GaN: 0.519 nm
Deformation potential D3: 6.0 eV; C13/C33: 0.26
Crossing Al fraction, coherent on GaN: 0.045
  in-plane strain 0.112 %, field shift -10.2 meV
Crossing Al fraction, coherent on AlN: 0.557
  in-plane strain -1.126 %, field shift 102.6 meV
Well width 10 nm: field shift 24.4 meV
Crossing Al fraction in that well: 0.202
Unequal couplings along, across: 6.0, 5.0 meV
  crossing field -1.83 meV, z weight below 0.742
Alloy sphere radius 3 nm: 4945 cation sites
  spread of Al fraction 0.0041, of field 0.90 meV
Crossing Al fraction if GaN field is 10 meV: 0.048
Crossing Al fraction if GaN field is 40 meV: 0.167
\end{verbatim}
